# What the Slope of a Compensated Freeze-Out Plot Measures

Consider an n-type semiconductor with $N_d$ donors and $N_a<N_d$ acceptors per unit volume. Every acceptor has captured an electron. The donors are all alike: each binds one electron at an energy $E$ below the conduction-band edge, in a level of degeneracy $g$. Energies, including the Fermi level $\mu$, are counted from the band edge, so the donor level lies at $-E$. The density of electrons in the band is $n$, the temperature is $T$, and $\beta=1/(k_BT)$. Formulas are in atomic units ($\hbar=e=m_e=1$); numbers are in eV, K, nm and cm$^{-3}$. The slope in question is

$$S\equiv-\frac{d\ln n}{d\beta},$$

which has the dimension of energy. On a plot of $\ln n$ against $1/T$ the slope is $-S/k_B$.

Compensated freeze-out is the regime in which few electrons are left in the band: $n\ll N_a$ and $n\ll N_d-N_a$. The belief to be examined is that in this regime $S$ equals the binding energy $E$.

## Why the belief is tempting

In freeze-out the density contains the factor $e^{-\beta E}$, and a Boltzmann factor plotted against $1/T$ gives a straight line whose slope is its energy. Lifting an electron from the donor to the band edge does cost $E$. The plot also looks straight, which seems to confirm that a single constant energy is at work. Finally, for identical donors the belief becomes true in the limit $T\to0$. What it leaves out is the temperature dependence of the factor in front of the exponential, and at the temperatures where $n$ can be followed that factor is not negligible.

## The density of band electrons

Let the band have $M$ equivalent valleys, each parabolic with masses $m_1,m_2,m_3$ along its axes. For $\mu$ many $k_BT$ below the band edge, the occupation of a state of kinetic energy $K$ is $e^{\beta(\mu-K)}$. With two spin states and wave vector $\mathbf q$,

$$n=2M\,e^{\beta\mu}\int\frac{d^3q}{(2\pi)^3}\exp\left[-\beta\left(\frac{q_1^2}{2m_1}+\frac{q_2^2}{2m_2}+\frac{q_3^2}{2m_3}\right)\right].$$

Each of the three Gaussian integrals gives $\sqrt{2\pi m_i/\beta}$. Writing $m=(m_1m_2m_3)^{1/3}$, their product is $(2\pi m/\beta)^{3/2}$, and division by $(2\pi)^3$ leaves

$$n=N_c\,e^{\beta\mu},\qquad N_c=2M\left(\frac{m}{2\pi\beta}\right)^{3/2}.$$

So $N_c\propto T^{3/2}$. Unequal masses change its size but not this power.

## The donors and charge neutrality

A donor is either empty, with weight 1, or holds one electron, with total weight $g\,e^{\beta(\mu+E)}$. A second electron is excluded by repulsion. The probability that the donor is ionised is therefore $1/(1+g\,e^{\beta(\mu+E)})$. Since $e^{\beta\mu}=n/N_c$,

$$g\,e^{\beta(\mu+E)}=\frac{n}{n_1},\qquad n_1\equiv\frac{N_c}{g}\,e^{-\beta E}.$$

Neutrality requires the negative charges, $n+N_a$, to equal the number of ionised donors:

$$n+N_a=\frac{N_d}{1+n/n_1}=\frac{N_d\,n_1}{n_1+n}.$$

Multiplying out gives $(n+N_a)(n_1+n)=N_dn_1$. Collecting the terms with $n_1$ on one side,

$$\frac{n\,(n+N_a)}{N_d-N_a-n}=n_1.$$

In compensated freeze-out $n$ can be dropped beside $N_a$ and beside $N_d-N_a$, so that

$$n\approx\frac{N_d-N_a}{N_a}\,\frac{N_c}{g}\,e^{-\beta E}.$$

The exponential is the one the belief relies on, but $N_c$ stands in front of it.

## The slope

It is worth differentiating the full neutrality condition, because the result then shows where the freeze-out formula ends. Its logarithm is

$$\ln n+\ln(n+N_a)-\ln(N_d-N_a-n)=\ln n_1.$$

Differentiate with respect to $\beta$ at fixed $N_d$, $N_a$, $E$ and $g$. On the left, $dn/d\beta=n\,d\ln n/d\beta$ multiplies every term, and the last one changes sign because $n$ enters it negatively. On the right, $\ln n_1=\text{const}-\tfrac32\ln\beta-\beta E$. Hence

$$\frac{d\ln n}{d\beta}\,D=-\frac{3}{2\beta}-E,\qquad D=1+\frac{n}{n+N_a}+\frac{n}{N_d-N_a-n},$$

and therefore

$$S=\frac{E+\tfrac32k_BT}{D}.$$

In compensated freeze-out both fractions in $D$ vanish, $D\to1$, and

$$S=E+\tfrac32k_BT.$$

The extra term has a direct meaning. If $\rho(K)$ is the density of band states at kinetic energy $K$, then $N_c=\int\rho(K)e^{-\beta K}dK$, and

$$-\frac{d\ln N_c}{d\beta}=\frac{\int K\rho(K)e^{-\beta K}dK}{\int\rho(K)e^{-\beta K}dK}=\langle K\rangle=\tfrac32k_BT.$$

An electron released from a donor does not stay at the band edge. It joins a gas whose members carry $\tfrac32k_BT$ on average, and the slope measures the whole mean energy taken up.

A second limit follows from the same formula. If acceptors are so few that $N_a\ll n\ll N_d$, the first fraction in $D$ tends to 1 and the second to 0. Then $D\to2$ and $S\to\tfrac12(E+\tfrac32k_BT)$. When the donors are nearly all ionised, $N_d-N_a-n$ becomes small, $D$ grows without bound and the slope tends to zero.

## A number

Take nitrogen donors in lightly doped 4H-SiC, with rough typical parameters. The crystal offers hexagonal and cubic sites, with binding energies of about 0.06 and 0.12 eV. Let there be $1.0\times10^{15}$ cm$^{-3}$ donors on each and $2.0\times10^{14}$ cm$^{-3}$ acceptors. The acceptors draw their electrons from the shallower, hexagonal donors, and the cubic ones stay neutral. The one-level model then applies with $E=0.060$ eV, $N_d=1.0\times10^{15}$ cm$^{-3}$ and $g=2$ for spin. The band has three valleys with masses 0.58, 0.31 and 0.33, so $m=0.39$.

At 45 K, $k_BT=0.003878$ eV and $N_c=1.065\times10^{18}$ cm$^{-3}$. The exponent is $0.060/0.003878=15.47$, and $(N_d-N_a)/N_a=4$, so the freeze-out formula gives

$$n\approx4\times\frac{1.065\times10^{18}}{2}\times e^{-15.47}\approx4.1\times10^{11}\ \text{cm}^{-3}.$$

This is 0.2 percent of $N_a$, as the regime requires. The Fermi level is at $-0.0573$ eV, nearly $15\,k_BT$ below the band edge, which justifies the Boltzmann occupation.

The kinetic term is $1.5\times0.003878=0.0058$ eV, so $E+\tfrac32k_BT=0.0658$ eV. With $D=1.0025$, the slope is $S=0.06582/1.0025=0.0657$ eV. Read as a binding energy, it is too large by more than 9 percent of $E$.

That error is not harmless when it is put back into the carrier formula. In the one-level model, replacing $E$ by $E+\tfrac32k_BT$ at the same temperature multiplies the freeze-out density by $e^{-3/2}$, whatever the binding energy and the band masses. The prediction is too low by a factor of about 4.5.

## Why straightness proves nothing

Between temperatures $T_1<T_2$, the end-point slope of $\ln n_1=\text{const}+\tfrac32\ln T-E/(k_BT)$ is

$$-\frac{\ln n_1(T_2)-\ln n_1(T_1)}{\beta_2-\beta_1}=E+\tfrac32k_BT_{\rm eff},\qquad T_{\rm eff}=\frac{\ln(T_2/T_1)}{1/T_1-1/T_2}.$$

For 40 and 50 K, $T_{\rm eff}=44.6$ K. Over so narrow a window, the kinetic term enters the line as if it were a constant energy belonging to a temperature near the middle.

The finite density helps to hide it further. From 45 to 50 K the kinetic term grows by 0.0006 eV, but $n/N_a$ rises to 1.1 percent and $D$ to 1.014. In this example the two changes nearly cancel, and the slope at 50 K is 0.0656 eV, almost the same as at 45 K.

The remedy is to remove the known power of $T$ before fitting. I solved the neutrality condition numerically, with Fermi–Dirac occupation of the band, at eleven equally spaced temperatures from 40 to 50 K, and fitted straight lines against $\beta$:

- $\ln n$ gives 0.0656 eV.
- $\ln(nT^{-3/2})$ gives 0.0598 eV.
- $\ln(n_1T^{-3/2})$, with $n_1$ formed from $n$ by the neutrality condition, gives 0.0600 eV.

The second plot needs no values of $N_d$ and $N_a$, but it gives the binding energy only if $n$ stays far below $N_a$ and $N_d-N_a$ throughout the window. With $N_a=2\times10^{13}$ cm$^{-3}$ it would give 0.051 eV. The third needs $N_d$ and $N_a$, and removes the small remaining error caused by $D\ne1$.

Reading a slope as an energy also requires at least a rough knowledge of the compensation. With the acceptors reduced to $10^{10}$ cm$^{-3}$, an artificially low value, the density at 45 K is $1.0\times10^{13}$ cm$^{-3}$ and the slope is 0.0328 eV, close to half of 0.0658 eV. If the compensation is not known beforehand, density data over a wider range can supply it: in the one-level model, a fit of $n(T)$ from 40 to 200 K, where the donors become nearly all ionised, determines $N_a$ along with $E$, although 5 percent scatter on 25 points already leaves $N_a$ uncertain by a factor of up to about 1.7. For a real sample the fitted model must also contain the excited levels and any second donor site, both discussed below; for the sample above, leaving out one of them makes $N_a$ wrong by a factor of 3 to 5, and leaving out both by a factor of about 20.

## Beside real silicon carbide

Donor densities near $10^{15}$ cm$^{-3}$ belong to the lightly doped layers of high-voltage devices; good layers may hold fewer acceptors than assumed here. With $2\times10^{13}$ cm$^{-3}$ the one-level slope at 45 K is only 0.056 eV, because $n$ is then no longer small beside $N_a$, and compensated freeze-out is reached only at lower temperatures. Such devices usually work at room temperature or above, where this slope is no longer close to a binding energy. With both sites included and one level on each, the model at 300 K has 99 percent of the net donors' electrons in the band, and $S$ is only 0.002 eV. The freeze-out plot is a tool for characterising the material.

Two simplifications matter at 45 K, and both lower the slope. The first is the single bound level. The hexagonal donor has excited states, roughly 0.008 eV above the ground level, with degeneracy 4. Then $g$ is replaced by $G=\sum_ig_ie^{-\beta\varepsilon_i}$, where $\varepsilon_i$ is the excitation energy. Since $n_1\propto N_ce^{-\beta E}/G$, the numerator of $S$ gains $d\ln G/d\beta=-\langle\varepsilon\rangle$:

$$S=\frac{E+\tfrac32k_BT-\langle\varepsilon\rangle}{D}.$$

An electron that was already excited needs less energy to leave. Here

$$\langle\varepsilon\rangle=0.008\times\frac{4e^{-0.008/0.003878}}{2+4e^{-0.008/0.003878}}=0.0016\ \text{eV},$$

and the slope falls from 0.0657 to 0.0641 eV. More than a quarter of the kinetic term is taken back, and subtracting $\tfrac32k_BT$ alone would leave about 0.058 eV. If 0.0641 eV is read as the binding energy and the excited level is kept 0.008 eV above the ground level, the predicted density is too low by a factor of about 2.9. If the excited level is left out of the prediction, the factor is about 2.3. Both are less than the 4.5 of the one-level model.

Charged centres also spread the donor levels. In freeze-out there are about $2N_a$ of them, counting acceptors and ionised donors, which gives each a sphere of radius 84 nm. The Coulomb energy at that distance, with a dielectric constant of 10, is 0.0017 eV. Taking this as the width $\sigma$ of a Gaussian spread of donor levels and solving neutrality again lowers the slope by 0.0004 eV. That understates the effect. The same potential moves the band edge, and a Gaussian spread of the edge multiplies $n$ by $e^{\beta^2\sigma^2/2}$, which lowers the slope by a further $\beta\sigma^2$, to a total of about 0.0012 eV. The ionised donors also gather near the acceptors, which a fixed Gaussian does not describe; with the Coulomb interaction of all charged centres kept, the total is nearer 0.002 eV. The Coulomb effect is thus as large as that of the excited level, and together they take back much of the kinetic term at this temperature.

The compensation also decides which donor is seen. If $N_a$ is raised to $1.5\times10^{15}$ cm$^{-3}$, the hexagonal donors are emptied and the cubic ones partly so. At 90 K the two-site model, with one level per site, then gives a slope of 0.131 eV, which is the cubic binding energy plus $\tfrac32k_BT$, to within 0.0003 eV.

Two further conditions concern the data. If $E$ itself varies with temperature, $-d(-\beta E)/d\beta=E-T\,dE/dT$ takes the place of $E$. And $n$ here is the true density of band electrons. A Hall measurement yields it only after the Hall factor is allowed for, and only while hopping between donors carries a negligible part of the current; neither effect is included in the numbers above.

Numerical values quoted here were computed with a short program.
